Chain-like p bands in rocksalt GeTe and their meeting at L

## First half: from one bond to three families of chains

In a phase-change memory cell a small volume of a telluride is switched by heating between a glass of high resistance and a crystal of low resistance. GeTe is the simplest member of the family. Its crystal is close to rocksalt, so each atom has six neighbours at right angles. Germanium brings two p electrons and tellurium four, an average of three per atom. That is too few to place a separate electron pair in each of six bonds around every atom. How do the p electrons bind this crystal, and at which wavevectors does the gap appear?

Band calculations for rocksalt GeTe place the gap at L, the centre of a hexagonal face of the Brillouin zone. I want to know how much of that result follows from p bonds alone, and I begin with a single bond.

### One bond

Take one Ge atom and one Te atom, each with a p orbital along the line joining them. Both positive lobes point in the same direction, +x. Measure energies from the middle of the atomic offset, so that Ge p lies at +Δ and Te p at −Δ, with Δ > 0. The full offset is 2Δ. The orbitals are taken as orthonormal, and their hopping energy is V.

With this orientation the positive lobe of the left orbital faces the negative lobe of the right one. The overlap product is negative. Multiplied by an attractive potential it gives a positive hopping energy, so V > 0. For amplitudes u on Ge and w on Te,

Δ u + V w = E u,

V u − Δ w = E w.

A nonzero solution requires a vanishing determinant:

(Δ − E)(−Δ − E) − V² = 0.

The product of brackets is E² − Δ², hence

E = ±√(Δ² + V²).

The separation of the levels is 2√(Δ² + V²). For V → 0 it returns to the atomic offset 2Δ. Bonding therefore increases the separation in the molecule. In a crystal each atom has a neighbour on both sides, and the two hopping amplitudes can cancel.

### One chain

Let Ge and Te alternate along x at spacing a/2. The repeat distance is a, which will also be the cubic lattice constant. Keep the one orbital p_x on each atom. A Bloch state has amplitude u exp(ikX) on a Ge atom at X and w exp(ikX) on a Te atom at X. The phase is thus taken at the true atomic position.

A Ge atom at the origin sees Te atoms at +a/2 and −a/2. Reversing a bond changes which lobes face each other on both atoms, so the two sign changes cancel and both bonds have the same V. The hopping sum is

f(k) = V exp(ika/2) + V exp(−ika/2) = 2V cos(ka/2).

The equations are those of the molecule with V replaced by f:

Δ u + f w = E u,

f u − Δ w = E w.

Therefore

E±(k) = ±√[Δ² + 4V² cos²(ka/2)].

The gap at fixed k is

E₊ − E₋ = 2√[Δ² + 4V² cos²(ka/2)].

The square root increases with f², so the gap is least where f = 0. This requires ka/2 = π/2 plus an integer multiple of π, or

k = π/a (mod 2π/a).

The least gap is 2Δ. It is the atomic offset, as though the bonds were absent. At k = π/a the two Te neighbours of the Ge atom carry phases +i and −i, and their contributions add to zero. The atoms still touch and V is still present, but this particular standing wave cannot use it.

Two limits check the expression. If V → 0, both bands are flat at ±Δ. If Δ → 0, then E = ±2V|cos(ka/2)|, and the bands touch at k = π/a. The atoms are then equivalent in energy, and the true repeat distance is a/2. The two bands are one cosine band folded into the smaller zone of a doubled cell. With one electron per orbital that band is half filled, and the chain is a metal. The ionic offset is what opens the gap in the undistorted chain.

### What the electrons occupy

The first amplitude equation gives, for the lower band with E = −e and e = √(Δ² + f²),

u/w = −f/(e + Δ).

Normalization requires |u|² + |w|² = 1, so

|w|² = 1/[1 + f²/(e + Δ)²].

Since f² = e² − Δ² = (e − Δ)(e + Δ), the fraction inside the bracket is (e − Δ)/(e + Δ). Adding one gives 2e/(e + Δ), and hence

|w|² = (e + Δ)/(2e) = ½(1 + Δ/e).

This is the Te weight of an occupied state. Where f = 0, e = Δ and the weight is 1. With p orbitals alone, the valence state at the gap edge is pure Te p, and the conduction state is pure Ge p. For |f| ≫ Δ the weight tends to ½, the covalent limit. One band thus runs from covalent bonding at k = 0 towards ionic character at k = π/a.

### Three directions at each atom

The crystal has p_x, p_y and p_z on every atom, so I need the hopping between arbitrary p orbitals along a bond with unit vector d. A p orbital pointing along a unit vector n transforms as a vector:

p_n = n_x p_x + n_y p_y + n_z p_z.

Assume that the hopping depends on the two atoms of the bond alone, so that the bond has cylindrical symmetry. This is the two-centre approximation. An orbital can be split into a part along d, called σ, and a part perpendicular to d, called π. A σ orbital and a π orbital do not mix: one is even and the other odd under reflection in a plane that contains the bond and is perpendicular to the π lobe.

For now keep the σ hopping V and drop the π hopping. The part of p_i along d has amplitude d_i, and the part of p_j along d has amplitude d_j. Their hopping is

h_ij(d) = V d_i d_j.

The six rocksalt neighbours lie along ±x, ±y and ±z. For d = ±x the components are d_x = ±1 and d_y = d_z = 0. The single nonzero entry is

h_xx(±x) = V.

The p_x orbital therefore hops along x to another p_x. It does not hop along y or z, and it does not turn into p_y or p_z. The same holds after permuting the axes.

The real-space network now separates into straight chains. Three chains cross at every atom, but they use three different orbitals there. Electrons on crossing chains share an atom without a hopping path from one chain to the other. Adding the Bloch phases gives three independent sums,

f_i(k) = 2V cos(k_i a/2), with i = x, y, z,

and three independent two-by-two blocks with diagonal entries +Δ and −Δ and off-diagonal entry f_i. The bands are

E_i±(k) = ±√[Δ² + 4V² cos²(k_i a/2)].

This is the chain result used three times. Each energy depends on one component of k and is flat along the other two. The decoupling is a property of this Hamiltonian: p σ hopping between nearest neighbours, cubic bond angles, no spin–orbit coupling and no electron interactions that link the orbitals.

There are six p electrons per GeTe formula unit. Each lower band holds two electrons per primitive cell because of spin, so the three lower bands hold six. All are full and the three upper bands are empty. The s electrons are assigned to filled shells that take no part; the second half removes this assumption.

### Where the three minima meet

The gap of pair i is 2Δ whenever

k_i = π/a (mod 2π/a).

In three dimensions this is a family of planes, not a point. The x pair is at its minimum everywhere on k_x = π/a, whatever k_y and k_z are. The statement that the minima coincide at L has to be read with care: L is where the three families of planes meet, while each separate minimum extends over a plane.

All three conditions hold when

k = (π/a)(n₁, n₂, n₃), with all three n odd.

To count distinct points I need the reciprocal lattice. Rocksalt has the face-centred translations (a/2)(0,1,1), (a/2)(1,0,1) and (a/2)(1,1,0). For a vector G = (2π/a)(h,k,l), the phase over the first translation is π(k + l), and the others follow by permutation. Each phase must be a multiple of 2π, so k + l, h + l and h + k must be even. The integers h, k and l are then all even or all odd.

Write n_j = 1 + 2m_j. Each m_j can be even or odd, which gives eight parity patterns. Adding an allowed G either leaves all three parities alone or reverses all three. The patterns are thus identified in pairs, leaving four distinct points:

(π/a)(1,1,1), (π/a)(−1,1,1),

(π/a)(1,−1,1), (π/a)(1,1,−1).

These are the four inequivalent L points. The derivation gives both directions of the claim: all three gaps equal 2Δ at L, and they do so together nowhere else.

One detail of the phases deserves a check. Adding G = (2π/a)(1,1,1) changes the sign of every f_i, because each cosine argument increases by π. The energies contain f_i² and do not change. The sign belongs to the relative phase chosen for the Ge and Te amplitudes.

### Numbers for a model crystal

Take a = 0.60 nm, V = 1.8 eV and Δ = 1.0 eV. These are round inputs chosen for illustration, not values fitted to GeTe. When the cosine squared is 1, the gap of a pair is

2√(1.0² + 4 × 1.8²) eV = 2√13.96 eV = 7.473 eV.

When the cosine is zero, it is 2.000 eV. At the named points of the zone the x, y and z pairs have these gaps:

- Γ, k = 0: 7.473, 7.473 and 7.473 eV.
- X, k = (π/a)(2,0,0): 7.473, 7.473 and 7.473 eV.
- W, k = (π/a)(2,1,0): 7.473, 2.000 and 7.473 eV.
- L, k = (π/a)(1,1,1): 2.000, 2.000 and 2.000 eV.

W exposes the distinction between a minimum and a common minimum. Its y pair already has the least gap, because k_y = π/a, while its x and z pairs are at their greatest separation. A search for the smallest gap of the crystal would return W as readily as L. A search for three equal smallest gaps returns L.

Each valence band extends from −√13.96 eV at its bottom to −1.0 eV at its top, a width of 2.736 eV. At Γ the occupied states have Te weight 0.634. At L the weight is 1.000. The large dispersion therefore comes with a marked change of orbital character, even though the two edges of the gap lie at the bare atomic energies.

The bare model explains the threefold meeting at L. It has not yet explained why a real crystal should have its gap there and not elsewhere on the planes.

## Second half: what distinguishes L from the rest of the planes

The symbols remain as follows. The cubic constant is a, the nearest-neighbour p σ hopping is V, and the p energies are +Δ on Ge and −Δ on Te. For direction i = x, y, z, the first half gave

f_i = 2V cos(k_i a/2),

E_i± = ±√(Δ² + f_i²).

Each pair has least gap 2Δ on planes k_i = π/a (mod 2π/a). The planes of all three pairs meet at the four L points. The inputs are still a = 0.60 nm, V = 1.8 eV and Δ = 1.0 eV.

### Motion near L

Set k_i = π/a + q_i. Then

cos(k_i a/2) = cos(π/2 + q_i a/2) = −sin(q_i a/2).

For |q_i|a ≪ 1 the sine is approximately its argument, so f_i² ≈ V²a²q_i². If also Va|q_i| ≪ Δ, expansion of the square root gives

E_i± ≈ ±[Δ + V²a²q_i²/(2Δ)].

Comparison with the kinetic energy ħ²q_i²/(2m*) gives

m* = ħ²Δ/(V²a²).

This is the electron mass along the chain in the upper band and the hole mass in the lower band. With Va = 1.08 eV nm it is 0.0653 mₑ, where mₑ is the free-electron mass. Motion along the other two axes has no dispersion in that pair, so its effective mass there is infinite. In the bare model there are three such pairs at L, each light along a different axis. A single isotropic mass would miss this structure. The π and s–p hoppings added below change these masses and their dependence on direction, although the lowest conduction band remains flat along certain lines through L.

As V → 0 the chain mass diverges, as it should for isolated atoms. As Δ → 0 the mass tends to zero and the quadratic range shrinks with it; the dispersion becomes linear, E ≈ ±Va|q_i|.

### Adding π hopping

The perpendicular p orbitals also overlap. Restoring their hopping V_π gives the bond matrix

h_ij(d) = V d_i d_j + V_π(δ_ij − d_i d_j).

For bonds along the cubic axes this matrix is diagonal. The directions x, y and z therefore remain uncoupled, but p_x can now hop sideways along y and z. With c_i = cos(k_i a/2),

f_x = 2[V c_x + V_π(c_y + c_z)],

and the other two sums follow by permutation. The bands are no longer strictly one-dimensional. Their least gap is still 2Δ wherever f_i can vanish, but the planes become warped surfaces.

Take V_π = −0.4 eV. At k_y = k_z = 0 the condition f_x = 0 is

c_x = −2V_π/V = 0.444,

which gives k_x = 0.707 π/a instead of π/a. On the old plane, at k_x = π/a and k_y = k_z = 0, the sum is f_x = 4V_π = −1.6 eV. The x gap there is 2√(1.0² + 1.6²) eV = 3.774 eV. The correction is large away from L.

Do the surfaces still meet at L alone? The three conditions f_i = 0 are linear equations for c_x, c_y and c_z. Their coefficient matrix has V on the diagonal and V_π elsewhere. Acting on (1,1,1), it gives the factor V + 2V_π. Acting on either of two independent vectors whose components sum to zero, it gives V − V_π. Its determinant is therefore

(V − V_π)²(V + 2V_π).

Here this is 2.2² × 1.0 eV³ = 4.84 eV³. Because it is nonzero, the one solution is c_x = c_y = c_z = 0, which is L. If V + 2V_π were zero, any point with c_x = c_y = c_z would also solve the equations, including the whole line from Γ to L. The uniqueness of the common minimum thus has a definite condition.

### Why the lone pairs select L

The s shells were called inert. With π hopping alone, the least gap 2Δ is still shared by every point of the warped surfaces f_i = 0. Hopping between s and neighbouring p orbitals is the first change considered here that can make the gap smaller at L than elsewhere on those surfaces.

An s orbital has one sign all round, while a p orbital has lobes of opposite sign. The s–p hopping therefore reverses when the bond is reversed. Let it be +V_sp from Ge s to Te p_i on one side and −V_sp on the other. The Bloch sum is

g_i = V_sp exp(ik_i a/2) − V_sp exp(−ik_i a/2)

= 2i V_sp sin(k_i a/2).

The p–p sum contains a cosine and vanishes at L. The s–p sum contains a sine and has its greatest magnitude there. Ge s couples to one normalized combination of the three Te p orbitals, with strength

g = √(|g_x|² + |g_y|² + |g_z|²)

= 2V_sp√[Σ sin²(k_i a/2)].

At L the sum of squares is 3, so g² = 12V_sp². I use the same V_sp for Te s with Ge p and omit s–s hopping. Let the s energies be S_Ge and S_Te, with both well below the p levels.

Consider first the coupled pair of Ge s and the Te p combination. Its levels solve

(S_Ge − E)(−Δ − E) − g² = 0.

The upper solution is

E_v(g) = (S_Ge − Δ)/2 + √{[(S_Ge + Δ)/2]² + g²}.

The filled Ge s level pushes this Te p combination upwards, and the push increases with g. The other two Te p combinations stay at −Δ in this smaller problem.

Away from L, p–p hopping is present too, so this pair is not the whole Hamiltonian. A counting argument bounds the full bands. Suppose a Hermitian matrix has expectation value at most C for every normalized state in an m-dimensional subspace. Then at least m of its eigenvalues are at most C. Otherwise the eigenvectors with energies above C would span more than N − m dimensions, where N is the full dimension. That span would share a nonzero vector with the m-dimensional subspace, and its expectation value would be both above C and at most C. The same argument with the inequalities reversed gives a lower bound.

Apply this to the eight orbitals at each k. The subspace of Ge s, Te s and the three Te p orbitals has five dimensions. Inside it Te s is uncoupled, and the highest level is E_v(g). The fifth band of the full crystal therefore satisfies

E₅(k) ≤ E_v(g(k)).

The five lowest bands hold the ten valence electrons, four s and six p, so E₅ is the valence-band top at each k. Its bound increases with g and reaches its greatest value when all three sines have magnitude 1, which happens at L.

For the conduction band use Te s and the three Ge p orbitals. Te s couples to one Ge p combination and pushes it above +Δ. The other two remain at +Δ. These three upper states span a subspace in which no expectation value is below Δ, so the sixth, seventh and eighth bands satisfy

E₆, E₇, E₈ ≥ Δ.

At L all p–p hopping between nearest neighbours vanishes, and the two smaller problems together are the full Hamiltonian. Provided that E_v at L is below Δ, the fifth level is E_v and the sixth is Δ. Both bounds are reached. At any other k the valence top lies lower, while the conduction bottom is no lower than Δ. The smallest direct gap is then at L alone, and no indirect gap is smaller. The result also holds with V_π present, because the bounds made no use of the p–p hopping.

The selection comes from the valence band alone, because the conduction minimum is not unique. Where f_x = f_y = 0, the Ge combination sin(k_y a/2) p_x − sin(k_x a/2) p_y has no p–p hopping and is orthogonal to the combination that couples to Te s, so it stays exactly at Δ. For V_π = 0 this happens along the whole line k = (π/a)(1,1,t) and its equivalents; with V_π it happens along warped curves through L. An indirect gap from L to any point on these lines equals the direct gap.

For an example take V_sp = 1.0 eV, S_Ge = −6.0 eV and S_Te = −11.0 eV. At L,

E_v = −3.5 eV + √(2.5² + 12) eV = 0.772 eV.

The conduction bottom is 1.000 eV, so the gap is 0.228 eV. The bare gap of 2.000 eV has been reduced to about one ninth by a coupling that the bare model omits.

The ordering condition can be written without a square root. At the crossing E = Δ, the two-level equation gives (S_Ge − Δ)(−2Δ) = g². The required ordering is therefore

12V_sp² < 2Δ(Δ − S_Ge).

The two sides are 12 and 14 eV². The inequality holds, but an increase of V_sp by about 8 per cent would remove the margin with the other inputs fixed. Beyond that point the fifth and sixth levels at L are both Ge p combinations at Δ, and the gap there is zero. The value V_sp = 1.0 eV is an illustrative choice, so this example does not settle whether GeTe itself meets the condition. The small gap is a difference between large terms and should not be read as a prediction.

### Other couplings, one at a time

The following estimates return to the bare p model with V_sp = V_π = 0.

**Spin–orbit coupling.** Let its energy on an atom be ξ **L**·**S**, with angular momenta in units of ħ. For a p electron, l = 1 and s = ½, so

**L**·**S** = ½[j(j + 1) − 2 − ¾].

This is +½ for j = 3/2 and −1 for j = 1/2. At L the valence states are pure Te and rise to −Δ + ξ_Te/2 at their top. The conduction states are pure Ge and fall to Δ − ξ_Ge at their bottom. The gap at L becomes

2Δ − ξ_Te/2 − ξ_Ge.

With ξ_Te = 0.50 eV and ξ_Ge = 0.10 eV it is 1.650 eV. Spin–orbit coupling mixes p_x, p_y and p_z on the same atom, so the chains are no longer independent.

**Second neighbours.** Each atom has twelve neighbours of its own kind at positions such as (a/2)(1,1,0). Give each such bond a p σ hopping V₂. At L = (π/a)(1,1,1), the two bonds ±(1,1,0) have phase −1 and the two bonds ±(1,−1,0) have phase +1. Their products d_x d_y are +½ and −½. The x–y entry is therefore

V₂[2(½)(−1) + 2(−½)(+1)] = −2V₂.

The diagonal entries cancel, because d_x² = ½ for all these bonds and the phases come in equal numbers of each sign. The matrix with −2V₂ in every off-diagonal place has energy −4V₂ for (1,1,1) and +2V₂ for the two perpendicular combinations. With the same V₂ on both sublattices, the valence top rises by 2V₂ and the conduction bottom falls by 4V₂. For V₂ = 0.10 eV the gap at L is

2Δ − 6V₂ = 1.400 eV.

This calculation gives the change at L. It does not locate the gap of the whole crystal when V₂ is present.

**Short and long bonds.** Along a chain let the hoppings on the two sides of Ge be V_s and V_l. Then

|f|² = V_s² + V_l² + 2V_sV_l cos(ka)

= (V_s − V_l)² + 4V_sV_l cos²(ka/2).

The second line uses cos(ka) = 2cos²(ka/2) − 1. The two neighbours can no longer cancel completely, and the least gap is

2√[Δ² + (V_s − V_l)²].

It still occurs at k = π/a. Take bond lengths 0.285 and 0.315 nm, and assume, for illustration, that hopping varies as the inverse square of length. The hoppings are 1.994 and 1.633 eV, and the gap becomes 2.127 eV. In the limit Δ → 0 the same alternation opens a gap of 2|V_s − V_l| in the half-filled metallic chain. This is the electronic side of the tendency to form short and long bonds; whether a crystal distorts also depends on the elastic cost, which is not calculated here.

### Beside real GeTe

Real GeTe has a gap of a few tenths of an electronvolt, as a rough size. The bare value of 2.0 eV is far too large. The assumption chiefly responsible in this example is the inert s shell: allowing s–p mixing moves the gap at L to 0.23 eV. The closeness to the real size owes much to the chosen inputs. The separate corrections cannot simply be added, since s–p mixing, spin–orbit coupling and second neighbours act on overlapping sets of p states. The second-neighbour correction even changes sign. In the bare model V₂ = 0.10 eV lowers the gap at L by 0.60 eV, but with s–p mixing present it raises that gap from 0.228 to 0.742 eV. The top valence state is then the (1,1,1) combination, which V₂ lowers, and the lowest conduction states are the two perpendicular combinations, which V₂ raises.

At room temperature the crystal is rhombohedral, with three shorter and three longer bonds around each atom, and the cubic model leaves out both this alternation and the accompanying change of angles. Crystalline GeTe also usually contains many Ge vacancies and is strongly p-type, so its Fermi level lies in the valence band. The conductivity of a cell then depends on holes and scattering as well as on the gap. The effect of vacancies has not been sized here. In the glass, wavevector no longer labels the states, and the meeting at L has no direct counterpart.

The thermal energy at 300 K is 0.026 eV. It is small beside the bare gap of 2.0 eV, but about one ninth of the gap with s–p mixing. Even for a crystal without vacancies, an estimate of thermally excited carriers based on the bare offset would therefore be badly wrong.

The robust part of the picture is the interference at L. Neighbours on opposite sides cancel for p–p hopping and reinforce for s–p hopping. The first effect brings the three chain gaps together at the ionic offset; the second, in the nearest-neighbour model and under the ordering condition above, makes that meeting point the top of the valence band and the place of the smallest direct gap. The conduction bottom of this model stays flat along lines through L. That flatness belongs to the model and should not be read as a property of GeTe. Fixing the conduction minimum at L needs a further coupling; in the s–p example with V_π = 0, adding spin–orbit coupling does it.
